Crossover from ground-state to excited-state gain in quantum dots

A quantum-dot laser can amplify light on two lines, one from the ground shell of the dots and one from the first excited shell. The ground shell fills first, but the excited shell has more states. This tutorial finds the filling at which the two gains are equal, for a model of InAs dots in a laser on silicon at 80 °C. The level spacings, gains and cavity data below are assumed parameters of the model.

1. The smallest model

All dots are identical. Each dot has two shells for electrons and two for holes:

• Ground shell G: one orbital, hence 2 states with spin.
• Excited shell E: two orbitals of equal energy, hence 4 states with spin.

The energy step from G to E is δ for electrons and also δ for holes. Carrier energies are counted as positive away from the band edge, for electrons and holes alike. The photon energies of the two lines therefore differ by 2δ.

Four further premises fix the model:

• Carriers of each kind are independent fermions in quasi-equilibrium at temperature T.
• Each dot layer is neutral, with equal mean numbers of electrons and holes per dot.
• Each electron state couples to one hole state of the same shell, and every such transition has the same strength and line shape.
• The two lines do not overlap, and gain is taken at the centre of each line.

2. Filling of the shells

Let μ be the electron quasi-Fermi energy and E_G the energy of the ground shell. Define

x = exp[(μ − E_G)/kT], S = exp(δ/kT).

The Fermi function then gives the occupations

f_G = x/(x + 1), f_E = x/(x + S).

So x = f_G/(1 − f_G), and S > 1 because δ > 0.

The mean number of electrons per dot follows from the grand partition function of the six states, Ξ = (1 + x)²(1 + x/S)⁴:

N = x d(ln Ξ)/dx = 2f_G + 4f_E.

The holes have the same spacing and the same numbers of states, so their N depends on their own x through the same function. That function increases with x. Equal numbers of electrons and holes therefore mean equal x, and the two kinds of carrier share the same f_G and f_E. N is then the mean number of electron-hole pairs per dot.

3. Gain of the two lines

Take a transition whose electron state is filled with probability f_e and whose hole state is filled with probability f_h. Stimulated emission needs both filled, and absorption needs both empty. The net gain is proportional to

f_e f_h − (1 − f_e)(1 − f_h) = f_e + f_h − 1.

With equal occupations this becomes 2f − 1. Let g₀ be the saturated modal gain of the ground line, reached when f_G = 1. It comes from 2 transitions, while the excited line has 4 transitions of the same strength. The saturated gain ratio is thus r = 4/2 = 2, and

g_G = g₀(2f_G − 1) = g₀(x − 1)/(x + 1),
g_E = 2g₀(2f_E − 1) = 2g₀(x − S)/(x + S).

Positive values mean amplification of optical power per unit length.

4. The crossover in closed form

Setting g_E = g_G gives

2(x − S)/(x + S) = (x − 1)/(x + 1).

Multiply out both sides:

2x² − 2(S − 1)x − 2S = x² + (S − 1)x − S,

and collect terms:

x² − 3(S − 1)x − S = 0.

The product of the two roots is −S, so one root is positive and the other negative. Since x is positive, the crossover lies at

x_c = ½{3(S − 1) + √[9(S − 1)² + 4S]}.

This one number fixes both occupations, the pair number and the gain at the crossover.

5. The general statement for any gain ratio

Now let the transitions of the excited shell differ in strength from those of the ground shell, so that r is any number above 1. The numbers of states stay at 2 and 4. The crossover condition becomes

r(x − S)/(x + S) = (x − 1)/(x + 1).

With a = (r + 1)/(r − 1), the difference of the gains can be written as

g_E − g_G = g₀(r − 1)P(x)/[(x + S)(x + 1)], P(x) = x² − a(S − 1)x − S.

P is negative below its positive root and positive above it. The ground line thus has the larger gain before the crossover and the excited line has it afterwards. The root is

x_c = ½{a(S − 1) + √[a²(S − 1)² + 4S]}.

For r = 2 we have a = 3, which returns the result of section 4.

The condition r > 1 is needed for a crossover with positive gain. Because f_E < f_G, an excited line with r ≤ 1 and positive gain stays below the ground line.

Two values of P bracket the root:

P(S) = −(a − 1)S(S − 1) < 0,
P(aS) = (a² − 1)S > 0.

Hence S < x_c < aS. Inserting these bounds in f_E = x/(x + S) gives

1/2 < f_E < a/(a + 1) = (r + 1)/(2r).

For large S, the closed form gives x_c/S → a. The upper bound then becomes the limit:

f_E → (r + 1)/(2r), f_G → 1, N → 2 + 2(r + 1)/r = 4 + 2/r.

For r = 2 the limit is f_E = 3/4 and N = 5 pairs per dot. Two pairs fill the ground shell and three sit in the excited shell.

At finite S the two-shell model needs fewer than five pairs, since f_G < 1 and f_E < 3/4. It needs more than three, since both occupations exceed 1/2. Expanding the closed form for r = 2 in powers of 1/S gives the first correction:

N = 5 − 4/(3S) + terms of order 1/S².

6. Numbers at 80 °C

The temperature is T = 353.15 K, so kT = 30.4 meV. Three assumed spacings, all with r = 2, show how the model approaches the limit:

δ = 35 meV: S = 3.16, f_G = 0.874, f_E = 0.687, N = 4.50
δ = 70 meV: S = 9.98, f_G = 0.965, f_E = 0.732, N = 4.86
δ = 140 meV: S = 99.5, f_G = 0.997, f_E = 0.748, N = 4.99
Limit of large S: f_G = 1, f_E = 3/4, N = 5

For the widest spacing, the corrected formula gives N = 4.987, against 4.987 from the closed form. For the narrowest spacing, the ground shell still has a fraction 0.126 of its states empty at the crossover. These empty states lower the gain that the ground line has reached when the excited line overtakes it.

7. Gain available before the crossover

Write t = 2f_G − 1 for the fraction of g₀ reached at the crossover, and let

s = (S − 1)/(S + 1) = tanh(δ/2kT).

Then 2f_E − 1 = (t − s)/(1 − ts). The crossover condition r(t − s) = t(1 − ts) becomes

s t² + (r − 1)t − r s = 0,

with the positive solution

t = {√[(r − 1)² + 4r s²] − (r − 1)}/(2s).

Differentiating the quadratic equation with respect to s gives

dt/ds = (r − t²)/(2st + r − 1).

This is positive because t < 1 < r. A wider spacing or a lower temperature raises s, and so raises the fraction of g₀ available on the ground line before the crossover.

For δ = 35 meV and r = 2, the fraction is t = 0.748 at 80 °C. At 20 °C it is 0.808, with the same δ.

The relation can also be solved for the spacing:

s = (r − 1)t/(r − t²), δ = kT ln[(1 + s)/(1 − s)].

Suppose the ground line must reach t = 0.9 before the crossover at 80 °C. With r = 2 this requires s = 0.756 and a spacing of δ = 60.1 meV for each carrier.

8. Which line lases first

Consider a cavity of length L with two facets of equal power reflectance R and an internal loss α. Both R and α are taken as equal for the two lines. At threshold the round-trip power factor is one:

R² exp[2(g − α)L] = 1, so g_th = α + (1/L) ln(1/R).

Raise the pump slowly from zero, so that x grows and both gains grow with it. Let g_c = t g₀ be the common gain at the crossover.

• If g_th < g_c, the ground line reaches threshold at x < x_c, where its gain is the larger one. It lases first.
• If g_c < g_th < r g₀, the excited line reaches threshold at x > x_c, where its gain is the larger one. It lases first.

For g_c > α, the boundary between the two cases is the length

L_c = ln(1/R)/(g_c − α).

Take assumed values g₀ = 30 cm⁻¹, α = 5 cm⁻¹ and R = 0.3, with δ = 35 meV and r = 2. At 80 °C the crossover gain is g_c = 22.4 cm⁻¹, and the boundary lies at L_c = 0.691 mm. The excited line can reach threshold down to ln(1/R)/(2g₀ − α) = 0.219 mm.

The large-S limit would set g_c = g₀ and put the boundary at 0.482 mm. The two estimates disagree for a cavity of assumed length 0.6 mm. The limit assigns it to the ground line, whereas the closed form assigns it to the excited line.

A direct check settles the case. This cavity needs g_th = 25.1 cm⁻¹. The excited line reaches that gain when

2f_E − 1 = g_th/(2g₀) = 0.418,

which corresponds to x = S(1 + q)/(1 − q) = 7.69, where q denotes the value just found. At this x the ground line has a gain of 23.1 cm⁻¹, which is below threshold. The excited line therefore lases first.

9. Procedure for a design estimate

1. Compute S = exp(δ/kT) at the operating temperature, with δ the spacing for one carrier. The photon-energy difference of the two lines is 2δ.
2. Insert S and r in the closed form for x_c, and obtain f_G and f_E.
3. Find N = 2f_G + 4f_E and the crossover gain g_c = g₀(2f_G − 1).
4. Compare g_c with the threshold gain of the cavity. A threshold below g_c selects the ground line. A threshold between g_c and r g₀ selects the excited line.

These steps hold under the premises of section 1, with r > 1 and with equal cavity losses for the two lines.